# Diffusion-Limited Uptake of Circular and Elliptical Growth Windows: a numerical check

```python
"""
Result under test: a perfectly absorbing elliptical window (semi-axes a >= b)
in a reflecting mask below a still gas takes up, per unit time,
    U = 2 pi D n a / K(m),   m = 1 - b^2/a^2,
D = diffusivity, n = far precursor density, K = complete elliptic integral of
the first kind with parameter m.  A circle of radius R takes up 4 D n R.
At equal area and aspect ratio 4 the uptake ratio is pi/K(15/16), about 1.12.

Numerical check: the flux is expanded in polynomials and the integral equation
for the wall concentration is solved by Galerkin projection.  This does
not use the known singular flux density.  Its sum over chord directions is K(m)
by quadrature, so matching rises do not test that factor independently.
Scaled units in the solver: R = D = n = 1, so a*b = 1.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ellipk

pi = np.pi


def uptake_formula(aspect):
    """Uptake of the equal-area ellipse in units of D n R."""
    return 2 * pi * np.sqrt(aspect) / ellipk(1 - 1 / aspect**2)


# ---- Direct integration of the proposed flux density, ray by ray ----
def wall_deficit(x, y, a, b):
    """Deficit at a window point; it must equal 1 everywhere."""
    total_uptake = 2 * pi * a / ellipk(1 - (b / a)**2)
    theta = 2 * pi * np.arange(800) / 800
    node, weight = leggauss(80)
    root, root_weight = (node + 1) / 2, weight / 2
    cx, cy = np.cos(theta), np.sin(theta)
    quad_a = (cx / a)**2 + (cy / b)**2
    quad_b = x * cx / a**2 + y * cy / b**2
    quad_c = 1 - (x / a)**2 - (y / b)**2
    ray = (-quad_b + np.sqrt(quad_b**2 + quad_a * quad_c)) / quad_a
    # Distance = ray*(1-root^2) removes the inverse-square-root edge.
    distance = ray[:, None] * (1 - root**2)
    inside = (1 - ((x + distance * cx[:, None]) / a)**2
              - ((y + distance * cy[:, None]) / b)**2)
    flux = total_uptake / (2 * pi * a * b) / np.sqrt(inside)
    integral = np.sum(flux * 2 * root * root_weight * ray[:, None])
    return integral * (2 * pi / 800) / (2 * pi)


deficits = [wall_deficit(x, y, 2.0, 0.5)
            for x, y in [(0, 0), (1.2, 0.1), (0.5, -0.3)]]
assert np.allclose(deficits, 1, atol=1e-6)

# ---- Galerkin solver: quadrature on the unit disc ----
MAX_DEGREE = 16
N_PHI, N_PSI = 16, 160
radial_node, radial_weight = leggauss(24)
radius = np.sqrt((radial_node + 1) / 2)
phi = (np.arange(N_PHI) + 0.5) * pi / (2 * N_PHI)
u = (radius[:, None] * np.cos(phi)).ravel()
v = (radius[:, None] * np.sin(phi)).ravel()
# Quarter-disc nodes carry the weight of the full disc (even functions).
area_weight = np.repeat(radial_weight / 4 * 2 * pi / N_PHI, N_PHI)
assert abs(area_weight.sum() - pi) < 1e-12

psi = (np.arange(N_PSI) + 0.5) * pi / N_PSI
cos_psi, sin_psi = np.cos(psi), np.sin(psi)
chord_node, chord_weight = leggauss(9)
along = u[:, None] * cos_psi + v[:, None] * sin_psi
across = u[:, None] * sin_psi - v[:, None] * cos_psi
half_chord = np.sqrt(1 - across**2)
step = -along[:, :, None] + half_chord[:, :, None] * chord_node
leg_u = legvander(u[:, None, None] + step * cos_psi[:, None], MAX_DEGREE)
leg_v = legvander(v[:, None, None] + step * sin_psi[:, None], MAX_DEGREE)
pairs = [(i, j) for i in range(0, MAX_DEGREE + 1, 2)
         for j in range(0, MAX_DEGREE + 1 - i, 2)]
pair_degree = np.array([i + j for i, j in pairs])
chord_integral = np.stack(
    [half_chord * ((leg_u[..., i] * leg_v[..., j]) @ chord_weight)
     for i, j in pairs], axis=-1)
del leg_u, leg_v, step
disc_u, disc_v = legvander(u, MAX_DEGREE), legvander(v, MAX_DEGREE)
basis = np.stack([disc_u[:, i] * disc_v[:, j] for i, j in pairs], axis=-1)


def uptake_numeric(aspect, slowness=0.0, degree=MAX_DEGREE, gap=None):
    """Uptake / (D n R); slowness = D/(k R), gap = supply height / R."""
    a, b = np.sqrt(aspect), 1 / np.sqrt(aspect)
    keep = pair_degree <= degree
    values = basis[:, keep]
    stretch = np.sqrt((a * cos_psi)**2 + (b * sin_psi)**2)
    kernel = (pi / N_PSI) / (2 * pi * stretch)
    deficit = np.einsum('pqn,q->pn', chord_integral[:, :, keep], kernel)
    if gap is not None:
        # Alternating images enforce the supply density at the upper plane.
        image = np.zeros((u.size, u.size))
        for sx in (1, -1):
            for sy in (1, -1):
                r2 = ((a * (u[:, None] - sx * u))**2
                      + (b * (v[:, None] - sy * v))**2)
                for n_image in range(1, 41):
                    share = 0.5 if n_image == 40 else 1.0
                    image += (share * (-1)**n_image * 2 / 4
                              / np.sqrt(r2 + (2 * n_image * gap)**2))
        deficit = deficit + image @ (area_weight[:, None] * values) / (2 * pi)
    weighted = values * area_weight[:, None]
    matrix = weighted.T @ (deficit + slowness * values)
    load = weighted.sum(axis=0)
    return load @ np.linalg.solve(matrix, load)


# ---- Ideal window: formula against numerical solution ----
circle_numeric = uptake_numeric(1)
assert abs(circle_numeric / 4 - 1) < 0.01
assert abs(uptake_numeric(1, degree=4) - 4) > abs(circle_numeric - 4)
aspects = [2, 4, 10]
ratios = [uptake_formula(s) / 4 for s in aspects]
ratios_numeric = [uptake_numeric(s) / circle_numeric for s in aspects]
assert np.allclose(ratios, ratios_numeric, rtol=0.005)
ratio = ratios[1]
assert 1.115 < ratio < 1.125

parameter = 1 - 1 / 4**2
k_quad = quad(lambda t: 1 / np.sqrt(1 - parameter * np.sin(t)**2),
              0, pi / 2)[0]
assert abs(k_quad - ellipk(parameter)) < 1e-9
means = [(2.0, 0.5)]
for _ in range(4):
    p, q = means[-1]
    means.append(((p + q) / 2, np.sqrt(p * q)))
assert abs(means[-1][0] - pi / k_quad) < 1e-9
perimeter_ratio = quad(lambda t: np.hypot(2 * np.sin(t), 0.5 * np.cos(t)),
                       0, 2 * pi)[0] / (2 * pi)
assert perimeter_ratio > ratio


# ---- Finite supply height: common resistance subtracted ----
def uptake_offset(aspect, length, coefficient):
    return 1 / (1 / uptake_formula(aspect) - coefficient / (2 * pi * length))


gap_gain_numeric = uptake_numeric(4, gap=10) / uptake_numeric(4)
gap_gain_formula = uptake_offset(4, 10, np.log(2)) / uptake_formula(4)
assert abs(gap_gain_numeric - gap_gain_formula) < 0.001

# ---- Example inputs (rough or assumed values, SI inside the program) ----
R = 200e-6
temperature, top_temperature = 800.0, 400.0
diffusivity = 0.30e-4
torr = const.torr
precursor_pressure, total_pressure = 0.010 * torr, 760 * torr
height, flow_speed = 10e-3, 0.01
precursor_mass = 284.2e-3 / const.N_A
film_volume = 79.87e-3 / 4230 / const.N_A       # one TiO2 unit, rutile

density = precursor_pressure / (const.k * temperature)
uptake_circle = 4 * diffusivity * density * R
uptake_ellipse = uptake_circle * ratio
area = pi * R**2
growth_circle = uptake_circle / area * film_volume
growth_ellipse = uptake_ellipse / area * film_volume

# ---- Size of neglected effects ----
speed = np.sqrt(8 * const.k * temperature / (pi * precursor_mass))
free_path = 3 * diffusivity / speed
reaction_rows = []
for sticking in (1.0, 0.1, 0.01):
    rate = speed / 4 * sticking / (1 - sticking / 2)
    slowness = diffusivity / (rate * R)
    circle = uptake_numeric(1, slowness)
    ellipse = uptake_numeric(4, slowness)
    bound = 1 / (1 / uptake_formula(4) + slowness / pi)
    assert ellipse <= bound * 1.001      # allowance for quadrature error
    coarse = (uptake_numeric(4, slowness, degree=12)
              / uptake_numeric(1, slowness, degree=12))
    assert abs(coarse - ellipse / circle) < 0.003
    reaction_rows.append((sticking, slowness * R, ellipse / circle,
                          circle / 4))
assert reaction_rows[0][2] > reaction_rows[1][2] > reaction_rows[2][2] > 1
assert abs(uptake_numeric(4, 100) / uptake_numeric(1, 100) - 1) < 0.002

ratio_gap = (uptake_offset(4, height / R, np.log(2))
             / uptake_offset(1, height / R, np.log(2)))
shear_rate = 6 * flow_speed / height             # plane channel flow at wall
shear_length = np.sqrt(diffusivity / shear_rate)
ratio_shear = (uptake_offset(4, shear_length / R, 1)
               / uptake_offset(1, shear_length / R, 1))
temperature_step = (temperature - top_temperature) / height * R
diffusivity_step = 1 - (1 - temperature_step / temperature)**1.75
neighbour_distance = 5e-3
neighbour_loss = uptake_formula(4) * R / (2 * pi * neighbour_distance)
gas_loss_rate = diffusivity / (10 * R)**2
mask_sticking = 0.1 * diffusivity / height / (speed / 4)


def percent(value):
    return 100 * (value - 1)


print(f"Parameter m at aspect ratio 4: {parameter:.4f}")
print(f"K(m): {k_quad:.5f}")
print(f"Uptake ratio ellipse/circle: {ratio:.5f}")
print(f"Rise in uptake: {percent(ratio):.2f} %")
for s, exact, numeric in zip(aspects, ratios, ratios_numeric):
    print(f"Aspect {s}: rise formula {percent(exact):.2f} %, "
          f"numerical {percent(numeric):.2f} %")
print(f"Numerical circle uptake/(D n R): {circle_numeric:.4f} (formula 4)")
for index, (p, q) in enumerate(means[:4]):
    print(f"Mean iteration {index}: {p:.6f}, {q:.6f}")
print(f"Perimeter ratio ellipse/circle: {perimeter_ratio:.4f}")
print(f"Ratio if modulus is mistaken for parameter: "
      f"{pi / ellipk(np.sqrt(parameter)):.4f}")
print(f"Wall deficit/n at three points: "
      f"{deficits[0]:.6f}, {deficits[1]:.6f}, {deficits[2]:.6f}")
print(f"Circle radius: {R * 1e6:.0f} um")
print(f"Ellipse semi-axes: {2 * R * 1e6:.0f} um, {R / 2 * 1e6:.0f} um")
print(f"Wafer and top-plate temperature: {temperature:.0f} K, "
      f"{top_temperature:.0f} K")
print(f"Diffusivity: {diffusivity * 1e4:.2f} cm2/s")
print(f"Precursor pressure: {precursor_pressure / torr:.3f} Torr")
print(f"Total pressure: {total_pressure / torr:.0f} Torr")
print(f"Precursor fraction: {precursor_pressure / total_pressure:.2e}")
print(f"Precursor density: {density * 1e-6:.3e} cm^-3")
print(f"Uptake, circle: {uptake_circle:.3e} molecules/s")
print(f"Uptake, ellipse: {uptake_ellipse:.3e} molecules/s")
print(f"Volume per TiO2 unit: {film_volume * 1e27:.5f} nm^3")
print(f"Mean growth rate, circle: {growth_circle * 1e9:.3f} nm/s "
      f"= {growth_circle * 3.6e9:.2f} um/h")
print(f"Mean growth rate, ellipse: {growth_ellipse * 1e9:.3f} nm/s "
      f"= {growth_ellipse * 3.6e9:.2f} um/h")
print(f"Diffusion time R^2/D: {R**2 / diffusivity * 1e3:.2f} ms")
print(f"Precursor thermal speed: {speed:.0f} m/s")
print(f"Free-path scale 3D/speed: {free_path * 1e6:.2f} um")
for sticking, length, reaction_ratio, fraction in reaction_rows:
    print(f"Sticking {sticking:g}: D/k {length * 1e6:.2f} um, "
          f"rise {percent(reaction_ratio):.1f} %, "
          f"circle uptake/ideal {fraction:.3f}")
print(f"Supply height: {height * 1e3:.0f} mm; "
      f"rise with it {percent(ratio_gap):.2f} %")
print(f"Flow speed: {flow_speed * 100:.1f} cm/s; "
      f"wall shear rate {shear_rate:.1f} 1/s")
print(f"Shear length: {shear_length * 1e3:.2f} mm; "
      f"rise, order estimate {percent(ratio_shear):.1f} %")
print(f"Temperature drop over one R: {temperature_step:.1f} K; "
      f"D change {100 * diffusivity_step:.1f} %")
print(f"Depletion by an ellipse {neighbour_distance * 1e3:.0f} mm away, "
      f"no upper plane: {100 * neighbour_loss:.1f} %")
print(f"Gas loss rate giving decay length 10 R: {gas_loss_rate:.1f} 1/s")
print(f"Mask sticking for k_mask H/D = 0.1: {mask_sticking:.1e}")
print("all tests passed")
```

Output:

```
Parameter m at aspect ratio 4: 0.9375
K(m): 2.80121
Uptake ratio ellipse/circle: 1.12151
Rise in uptake: 12.15 %
Aspect 2: rise formula 3.01 %, numerical 3.01 %
Aspect 4: rise formula 12.15 %, numerical 12.15 %
Aspect 10: rise formula 34.41 %, numerical 34.41 %
Numerical circle uptake/(D n R): 3.9941 (formula 4)
Mean iteration 0: 2.000000, 0.500000
Mean iteration 1: 1.250000, 1.000000
Mean iteration 2: 1.125000, 1.118034
Mean iteration 3: 1.121517, 1.121512
Perimeter ratio ellipse/circle: 1.3653
Ratio if modulus is mistaken for parameter: 1.0043
Wall deficit/n at three points: 1.000000, 1.000000, 1.000000
Circle radius: 200 um
Ellipse semi-axes: 400 um, 100 um
Wafer and top-plate temperature: 800 K, 400 K
Diffusivity: 0.30 cm2/s
Precursor pressure: 0.010 Torr
Total pressure: 760 Torr
Precursor fraction: 1.32e-05
Precursor density: 1.207e+14 cm^-3
Uptake, circle: 2.897e+12 molecules/s
Uptake, ellipse: 3.249e+12 molecules/s
Volume per TiO2 unit: 0.03135 nm^3
Mean growth rate, circle: 0.723 nm/s = 2.60 um/h
Mean growth rate, ellipse: 0.811 nm/s = 2.92 um/h
Diffusion time R^2/D: 1.33 ms
Precursor thermal speed: 244 m/s
Free-path scale 3D/speed: 0.37 um
Sticking 1: D/k 0.25 um, rise 12.1 %, circle uptake/ideal 0.996
Sticking 0.1: D/k 4.67 um, rise 11.7 %, circle uptake/ideal 0.955
Sticking 0.01: D/k 48.91 um, rise 9.1 %, circle uptake/ideal 0.733
Supply height: 10 mm; rise with it 12.27 %
Flow speed: 1.0 cm/s; wall shear rate 6.0 1/s
Shear length: 2.24 mm; rise, order estimate 13.0 %
Temperature drop over one R: 8.0 K; D change 1.7 %
Depletion by an ellipse 5 mm away, no upper plane: 2.9 %
Gas loss rate giving decay length 10 R: 7.5 1/s
Mask sticking for k_mask H/D = 0.1: 4.9e-06
all tests passed
```
